# Why a low ELF between metal atoms does not exclude bonding

## Question

I have been plotting the electron localisation function (ELF) for homonuclear dimers. In Li₂ it is close to 1 between the atoms, and in N₂ it is also high. In Cu₂ it falls to about 0.2 at the bond midpoint, and in Mo₂ it is below 0.4. I had been reading a high ELF as "shared electron pair" and a low ELF as "no covalent bond", which would make Cu₂ and Mo₂ less bonded than Li₂.

Someone told me that d orbitals have nodes, that nodes raise the Pauli kinetic energy, and that ELF values of metals therefore cannot be compared with those of light elements. Is that right? A single d orbital holding two electrons also has nodes, and I do not see why that pair should count as poorly localised.

## Answer

Your doubt about the single d orbital is justified: nodes alone do not lower ELF. What lowers it is several occupied orbitals varying differently in the same region, measured against a reference that depends on the local density. Neither quantity is a binding energy.

### What ELF measures

I use Rydberg atomic units, in which the kinetic energy operator is $-\nabla^2$ and lengths are in $a_0$. Take a closed-shell determinant of real orthonormal orbitals $\phi_i$, each doubly occupied, so that

$$\rho=2\sum_i\phi_i^2,\qquad \tau=2\sum_i|\nabla\phi_i|^2 .$$

The ELF is

$$\eta=\frac{1}{1+\chi^2},\qquad \chi=\frac{D}{D_h},\qquad D=\tau-\frac{|\nabla\rho|^2}{4\rho}.$$

$D$ is the Pauli kinetic energy density: the excess of $\tau$ over the value that a single orbital with the same density would give. The reference $D_h$ is the kinetic energy density of a uniform gas. There $\rho=k_F^3/(3\pi^2)$ and the mean of $k^2$ over the Fermi sphere is $\tfrac35k_F^2$, hence

$$D_h=\tfrac35k_F^2\rho=C\rho^{5/3},\qquad C=\tfrac35(3\pi^2)^{2/3}.$$

The link to localisation comes from the same-spin pair density. Collect the orbital values at $\mathbf r$ in a vector $v$ with components $\phi_i(\mathbf r)$, and those at $\mathbf r+\mathbf s$ in a vector $w$. The density of one spin is $\rho_\sigma=v\cdot v$. If one electron of this spin is at $\mathbf r$, a determinant gives the density of the others of that spin at $\mathbf r+\mathbf s$ as

$$P=w\cdot w-\frac{(v\cdot w)^2}{v\cdot v}.$$

This is the squared length of the part of $w$ perpendicular to $v$. Since $w=v+(\mathbf s\cdot\nabla)v+O(s^2)$ and the first term has no perpendicular part,

$$P=|(\mathbf s\cdot\nabla)v|^2-\frac{[v\cdot(\mathbf s\cdot\nabla)v]^2}{v\cdot v}+O(s^3).$$

Now average over the directions of $\mathbf s$. The mean of $s_as_b$ is $\delta_{ab}s^2/3$, the cubic terms cancel between $\mathbf s$ and $-\mathbf s$, and $\sum_i\phi_i\nabla\phi_i=\tfrac12\nabla\rho_\sigma$. Therefore

$$\bar P=\frac{s^2}{3}D_\sigma+O(s^4),\qquad D_\sigma=\sum_i|\nabla\phi_i|^2-\frac{|\nabla\rho_\sigma|^2}{4\rho_\sigma}.$$

With $\rho=2\rho_\sigma$ this gives $D=2D_\sigma$. At three points in Cu₂ without special symmetry, the pair density at $s=0.01\,a_0$ agrees with the leading term to within 0.008 %.

So a high ELF says that an electron keeps others of its own spin away more effectively than in a uniform gas of the same density. It does not say whether the energy would rise if the atoms were pulled apart. A free helium atom, described by one doubly occupied orbital, has $\eta=1$ everywhere and no bond.

### What nodes do, and what they do not do

Expand the following sum over pairs of orbitals:

$$\begin{aligned}
\sum_{i<j}|\phi_i\nabla\phi_j-\phi_j\nabla\phi_i|^2
&=\tfrac12\sum_{i,j}\left(\phi_i^2|\nabla\phi_j|^2+\phi_j^2|\nabla\phi_i|^2-2\phi_i\phi_j\nabla\phi_i\cdot\nabla\phi_j\right)\\
&=\Big(\sum_i\phi_i^2\Big)\Big(\sum_j|\nabla\phi_j|^2\Big)-\Big|\sum_i\phi_i\nabla\phi_i\Big|^2\\
&=\frac{\rho}{2}\,\frac{\tau}{2}-\frac{|\nabla\rho|^2}{16}=\frac{\rho}{4}D .
\end{aligned}$$

The factor 1/16 arises because $\nabla\rho=4\sum_i\phi_i\nabla\phi_i$. Thus

$$D=\frac4\rho\sum_{i<j}|\phi_i\nabla\phi_j-\phi_j\nabla\phi_i|^2\ \ge 0 .$$

With one orbital there are no pairs, so $D=0$ and $\eta=1$ wherever the density is nonzero. This holds for a d orbital as well as for an s orbital. On the nodal surface itself $\rho=0$ and the ratio $\chi$ is undefined.

A node can matter when another orbital is present there. If $\phi_1=0$ at a point where $\phi_2\ne0$, their pair term is $\phi_2^2|\nabla\phi_1|^2$. The first orbital then adds no density, but it does add Pauli kinetic energy unless its gradient vanishes too, as it does for $d_{xy}$ on the $z$ axis. In a filled d shell the pair terms do not all vanish, as the next section shows.

### A filled shell with no bond at all

Let a filled subshell consist of $\phi_m=R(r)Y_m$ with real spherical harmonics of angular momentum $l$. Their squares add to a constant,

$$\sum_mY_m^2=\frac{2l+1}{4\pi}.$$

Apply $\nabla^2$ to both sides. With $\nabla^2Y_m=-l(l+1)Y_m/r^2$ and $\nabla^2(Y_m^2)=2Y_m\nabla^2Y_m+2|\nabla Y_m|^2$,

$$\sum_m|\nabla Y_m|^2=\frac{l(l+1)}{r^2}\,\frac{2l+1}{4\pi}.$$

Write $A=2(2l+1)/(4\pi)$. Then $\rho=AR^2$. The radial and angular parts of each gradient are perpendicular, so

$$\tau=A\left[R'^2+\frac{l(l+1)}{r^2}R^2\right],\qquad
\frac{|\nabla\rho|^2}{4\rho}=\frac{(2ARR')^2}{4AR^2}=AR'^2 .$$

The radial parts cancel, leaving

$$D=\frac{l(l+1)}{r^2}\rho .$$

To see how large this is, take hydrogenic shells with $n=l+1$, for which $R\propto r^{n-1}e^{-Zr/n}$. The radial density $r^2R^2\propto r^{2n}e^{-2Zr/n}$ has its maximum where $2n/r=2Z/n$, that is at $r_0=n^2/Z$. Normalisation uses $\int_0^\infty r^{2n}e^{-ar}dr=(2n)!/a^{2n+1}$ with $a=2Z/n$. Since $ar_0=2n$,

$$r_0^2R^2(r_0)=\frac{2Z}{n}\,\frac{(2n)^{2n}e^{-2n}}{(2n)!},\qquad
\chi_l=\frac{l(l+1)}{C\,r_0^2\,\rho(r_0)^{2/3}} .$$

Here $\rho(r_0)$ scales as $Z^3$ and $r_0^2$ as $Z^{-2}$, so $Z$ drops out of $\chi_l$. The resulting ELF is 1.000 for 1s, 0.689 for 2p and 0.391 for 3d, whatever the nuclear charge. In terms of $\chi=\sqrt{1/\eta-1}$, the p shell has 0.67 and the d shell 1.25.

These are isolated shells in a hydrogenic model. In a real atom other shells overlap with them and change both $D$ and $\rho$. The model still shows that a filled d shell can have a much lower ELF than a filled p shell before any bond is considered.

### Why a π bond lowers the midpoint value

Place the midpoint of a homonuclear dimer at the origin and the axis along $z$. Inversion makes every gerade orbital even, so its gradient vanishes at the origin, and every ungerade orbital odd, so its value vanishes there. On the axis only σ orbitals can have a nonzero value. A gradient at the origin requires a term linear in $x$, $y$ or $z$, which only $\sigma_u$ (along $z$) and $\pi_u$ (across the axis) can have. Consequently $\nabla\rho=0$ and

$$\rho(0)=2\sum_{\sigma_g}\phi_i^2,\qquad D(0)=\tau(0)=2\sum_{\sigma_u,\pi_u}|\nabla\phi_i|^2 .$$

A bonding π orbital made from $d_{xz}$ functions illustrates this. With the atoms at $z=\mp L/2$, the atomic functions are $x(z\pm L/2)f$, where $f$ depends on the distance to the respective nucleus. Between the nuclei the two have opposite signs, so the bonding combination is their difference. On the midplane both distances are equal and

$$\phi=N\left[x\left(z+\tfrac L2\right)-x\left(z-\tfrac L2\right)\right]f=NLxf .$$

It is odd in $x$ and belongs to $\pi_u$. At the midpoint its value is zero and its gradient is $NLf(L/2)$. Occupying it strengthens the bond, adds nothing to $\rho(0)$ and raises $D(0)$. At fixed orbitals the midpoint ELF must fall. The same holds for the bonding π orbitals of N₂, so this effect is not peculiar to d electrons.

A filled d shell, as in Cu₂, supplies both $\sigma_u$ and $\pi_u$ terms. If only the ten atomic d functions are combined with one another, filling all ten combinations gives the same determinant as filling the original functions. In that picture the d shell brings no net bonding but still contributes to $D$, while the 4s electrons form the bond.

### Four molecules

The following values are from PBE calculations in the def2-SVP basis, with an effective core potential for Mo. The ELF is built from the Kohn–Sham orbitals. The distances are round values near the bond lengths: 5.1, 2.1, 4.2 and 3.7 $a_0$ in the order of the table. The binding energy $E_b$ is relative to two spin-polarised atoms; $D$ and $D_h$ are midpoint values in Ry/$a_0^3$.

| | $E_b$ (Ry) | $D$ | $D_h$ | $\eta$ |
|---|---|---|---|---|
| Li₂ | 0.065 | 0.00028 | 0.00377 | 0.995 |
| N₂ | 0.776 | 1.097 | 2.797 | 0.867 |
| Cu₂ | 0.189 | 0.1110 | 0.0523 | 0.182 |
| Mo₂ | 0.285 | 0.760 | 0.586 | 0.373 |

In electronvolts the binding energies are 0.88, 10.56, 2.57 and 3.88. In these calculations Cu₂ is bound 2.9 times and Mo₂ 4.4 times as strongly as Li₂, although both have a far lower ELF. The order is not simply reversed either: N₂ has the strongest bond of the four and a high ELF. The value of $\eta$ does not rank these bonds.

**Cu₂ against Li₂.** Both have an s–s single bond. For Cu₂,

$$\chi=\frac{0.1110}{0.0523}=2.12,\qquad \eta=\frac1{1+2.12^2}=0.18 .$$

Relative to Li₂, $D_h$ is about 14 times larger, which by itself would raise ELF, but in these calculations $D$ is about 400 times larger. The odd valence orbitals, which are derived mainly from 3d, supply 85.3 % of $D$. Leaving them out of the sum does not change $\rho(0)$, because they vanish there. What remains is $D=0.147\times0.1110=0.0163$, so $\chi=0.31$ and $\eta=0.91$. The low midpoint value is therefore mostly due to these filled odd orbitals and not to a missing 4s bond.

**Mo₂ against N₂.** Here the statement "d orbitals raise the Pauli kinetic energy" would mislead, since $D$ is larger in N₂. The difference lies in the density: $\rho(0)$ is 0.649 $a_0^{-3}$ in N₂ and 0.254 $a_0^{-3}$ in Mo₂, which makes $D_h$ 4.8 times larger in N₂. If the $D$ of Mo₂ were divided by the $D_h$ of N₂, the result would be $\chi=0.760/2.797=0.27$ and $\eta=0.93$.

In Mo₂ the valence contribution to $D$ comes from the bonding $\pi_u$ pairs, the only odd valence orbitals in the occupation used. It amounts to 46.6 %. Without it, $D=0.534\times0.760=0.406$, $\chi=0.69$ and $\eta=0.68$. The other 53.4 % comes from the 4s and 4p semicore shells, which reach into the short bond. So two bonding pairs lower the ELF from 0.68 to 0.37, and the semicore accounts for the rest of the distance from 1. In N₂ the odd valence orbitals, almost entirely through $\pi_u$, lower it from 1.00 to 0.87.

These omissions are an analysis at fixed orbitals. They do not describe a molecule from which electrons have been removed, and they rely on a clear separation of valence and core levels, which here exceeds 0.5 Ry.

### Midpoint values and attractors

An attractor is a local maximum of ELF, and the midpoint need not be one. In Cu₂ the ELF rises from 0.182 on the axis to 0.297 at 1.5 $a_0$ from it, and it falls when one leaves the midplane there. Closed shells make the ELF axially symmetric, so this maximum is a ring. For N₂ the largest midplane value in this basis is 0.871, at 0.4 $a_0$ from the axis. It exceeds the midpoint value by only 0.004, which is too little to establish a ring with so small a basis.

For Li₂ and Mo₂ the largest value found lies at 2.5 $a_0$, the edge of the range searched, so no maximum was located. For Li₂ this value is already 1.000 to three decimals, and an uphill path from there cannot end lower. Using the ring found in Cu₂ instead of its midpoint therefore leaves the contrast in place: 0.297 against practically 1 in Li₂, with the stronger bond in Cu₂.

### How far the comparison can be trusted

The energies and the ELF values contain the errors of PBE and of a small basis. The energies include no counterpoise correction, zero-point energy or spin–orbit coupling, so the argument uses their order and not the exact ratios. To reverse the order of Cu₂ and Li₂, the difference of the two binding energies would have to be wrong by 0.124 Ry, about two thirds of the binding energy of Cu₂. Mo₂ is described by one restricted determinant, which omits static correlation; its energy and its ELF are results of that model.

The midpoint rule needs inversion symmetry. In a heteronuclear bond a σ orbital generally has both a value and a gradient at the midpoint, but the pair formula for $D$ still applies. Open shells need separate spin densities, and complex orbitals that carry current need an additional term in $D$.

For your plots, this means comparing like with like: the same pair of metals at different distances or in different surroundings, with the same treatment of the semicore. Even then a drop in ELF may come from an added π bond, so look at which orbitals are occupied and at the energy before deciding that a bond has weakened. The complete values are in the numerical output below.

## Computed results

```
Filled hydrogenic shell, ELF at radial density maximum:
  1s 1.000, 2p 0.689, 3d 0.391 (no unit)
One doubly filled 3d orbital alone: ELF 1.000
Dimers, PBE/def2-SVP; D and D_h in Ry/a0^3, rho in 1/a0^3
Li2: distance 5.1 a0, binding 0.065 Ry = 0.88 eV
  midpoint rho 0.0123, D 0.00028, D_h 0.00377
  midpoint D/D_h 0.074, ELF 0.995
  D from sigma_u 0.00028, from pi_u 0.00000
  valence share of D 0.0 %, ELF without it 0.995
  midplane maximum ELF 1.000 at 2.500 a0 from axis
  ELF change 0.1 a0 off the plane there -0.00000
N2: distance 2.1 a0, binding 0.776 Ry = 10.56 eV
  midpoint rho 0.6494, D 1.09710, D_h 2.79668
  midpoint D/D_h 0.392, ELF 0.867
  D from sigma_u 0.02260, from pi_u 1.07450
  valence share of D 98.6 %, ELF without it 1.000
  midplane maximum ELF 0.871 at 0.400 a0 from axis
  ELF change 0.1 a0 off the plane there -0.00683
Cu2: distance 4.2 a0, binding 0.189 Ry = 2.57 eV
  midpoint rho 0.0597, D 0.11102, D_h 0.05233
  midpoint D/D_h 2.121, ELF 0.182
  D from sigma_u 0.05365, from pi_u 0.05737
  valence share of D 85.3 %, ELF without it 0.911
  midplane maximum ELF 0.297 at 1.500 a0 from axis
  ELF change 0.1 a0 off the plane there -0.00487
Mo2: distance 3.7 a0, binding 0.285 Ry = 3.88 eV
  midpoint rho 0.2544, D 0.76022, D_h 0.58639
  midpoint D/D_h 1.296, ELF 0.373
  D from sigma_u 0.35240, from pi_u 0.40782
  valence share of D 46.6 %, ELF without it 0.676
  midplane maximum ELF 0.575 at 2.500 a0 from axis
  ELF change 0.1 a0 off the plane there -0.00476
Same-spin pair density in Cu2 against D_sigma s^2/3:
  separation 0.01 a0, largest deviation 0.008 %
Binding energy relative to Li2 (no unit):
  Cu2 2.92, Mo2 4.41
```
